**Pulay mixing for a two-variable response map**

For an affine map F(n) = b + Jn with residuals R = F(n) − n, three affinely independent residuals give the fixed point n* through the constrained Pulay equations. The coefficients c sum to one, λ is the minimum squared residual, β is the mixing factor and K = I − J. In rational arithmetic the program asserts that the fourth density of a two-layer model equals the direct solution (88/3385, 18/677) electrons, that λ = 0, and that the bordered determinant is minus the square of twice the residual triangle's area. It asserts the same fixed-point result for 52 random integer maps, all with a spectral radius of J above one, and examines singular K, a changed metric, an eigenvector start and a stalled start. A direct scalar minimisation confirms the two-residual coefficients. With a quadratic response added, halving the distance from the fixed point near the linear solution divides the three-point error by 3.9985, in line with a second-order law. The nonlinear Pulay run then meets a residual threshold of 10⁻⁹ electron in 7 map evaluations, against 24 for damped mixing with the same start and β = 0.3.

## Check in Python

```python
"""Pulay density mixing for a two-variable affine response map.

Result under test: if three residuals R_i = F(n_i) - n_i are affinely
independent, minimising |sum c_i R_i|^2 with sum c_i = 1 gives
sum c_i (n_i + beta R_i) = n*, the exact fixed point of F.
Symbols: n = extra electrons in two film layers; F(n) = chi (v + U n);
chi = response (electrons/hartree); U = interaction (hartree/electron);
v = applied potential energy (hartree); J = chi U; K = I - J;
beta = mixing factor; lambda = Lagrange multiplier.
Rational arithmetic tests exactness; floating point tests the iterations.
"""
import random
import numpy as np
import sympy as sp
from scipy.optimize import minimize_scalar

Q = sp.Rational


def bordered_matrix(residuals, metric=None):
    metric = sp.eye(2) if metric is None else metric
    m = len(residuals)
    matrix = sp.zeros(m + 1, m + 1)
    for i in range(m):
        for j in range(m):
            matrix[i, j] = (residuals[i].T * metric * residuals[j])[0]
        matrix[i, m] = matrix[m, i] = -1
    return matrix


def exact_coefficients(residuals, metric=None):
    m = len(residuals)
    rhs = sp.zeros(m + 1, 1)
    rhs[m] = -1
    solution = bordered_matrix(residuals, metric).LUsolve(rhs)
    return list(solution[:m]), solution[m]


def combine(coefficients, vectors):
    total = sp.zeros(2, 1)
    for c, vector in zip(coefficients, vectors):
        total += c * vector
    return total


def twice_area(r):
    return sp.Matrix.hstack(r[0] - r[2], r[1] - r[2]).det()


def float_coefficients(residuals):
    r = np.array(residuals)
    m = len(r)
    gram = r @ r.T
    scale = gram.diagonal().max()
    matrix = np.zeros((m + 1, m + 1))
    matrix[:m, :m] = gram / scale
    matrix[:m, m] = matrix[m, :m] = -1.0
    rhs = np.zeros(m + 1)
    rhs[m] = -1.0
    solution = np.linalg.solve(matrix, rhs)
    return solution[:m], solution[m] * scale


def damped_mixing(response, beta, tolerance, limit=1000):
    n = np.zeros(2)
    for evaluations in range(1, limit + 1):
        residual = response(n) - n
        if np.linalg.norm(residual) < tolerance:
            return n, evaluations
        n = n + beta * residual
    raise RuntimeError("damped mixing did not converge")


def pair(vector, digits=8):
    return "(" + ", ".join(f"{float(x):.{digits}f}" for x in vector) + ")"


# Model and exact three-evaluation Pulay run
chi = sp.Matrix([[-4, 1], [1, -2]])
U = sp.Matrix([[Q(4, 5), Q(3, 10)], [Q(3, 10), Q(1, 2)]])
v = sp.Matrix([-Q(1, 25), -Q(1, 25)])
beta = Q(3, 10)
J = chi * U
K = sp.eye(2) - J
fixed = K.LUsolve(chi * v)


def exact_residual(n):
    return chi * (v + U * n) - n


densities = [sp.zeros(2, 1)]
residuals = []
coefficient_sets = []
multipliers = []
for step in range(3):
    residuals.append(exact_residual(densities[-1]))
    c, multiplier = exact_coefficients(residuals)
    coefficient_sets.append(c)
    multipliers.append(multiplier)
    densities.append(combine(c, densities) + beta * combine(c, residuals))

c3 = coefficient_sets[2]
area2 = twice_area(residuals)
border = bordered_matrix(residuals)
assert area2 != 0
assert densities[3] == fixed
assert exact_residual(densities[3]) == sp.zeros(2, 1)
assert combine(c3, densities[:3]) == fixed
assert multipliers[2] == 0
assert border[:3, :3].det() == 0
assert border.det() == -area2**2

# Two-point constrained minimum: direct search against bordered equations
r1, r2 = [np.array(r, dtype=float).ravel() for r in residuals[:2]]
search = minimize_scalar(lambda c: np.sum(((1 - c) * r1 + c * r2)**2))
closed_c2 = -r1 @ (r2 - r1) / np.sum((r2 - r1)**2)
assert abs(search.x - float(coefficient_sets[1][1])) < 1e-6
assert abs(search.x - closed_c2) < 1e-6
assert abs(search.fun - float(multipliers[1])) < 1e-12

# The metric changes the two-point optimum but not the three-point one
metric = sp.diag(1, 5)
assert exact_coefficients(residuals, metric)[0] == c3
assert exact_coefficients(residuals[:2], metric)[0] != coefficient_sets[1]

# Random integer maps, including expanding maps, in exact arithmetic
random.seed(12)
random_cases = 0
expanding_cases = 0
for trial in range(60):
    k = sp.Matrix(2, 2, [random.randint(-5, 5) for _ in range(4)])
    target = sp.Matrix([random.randint(-4, 4) for _ in range(2)])
    points = [sp.Matrix([random.randint(-6, 6) for _ in range(2)])
              for _ in range(3)]
    source = k * target
    r = [source - k * n for n in points]
    if twice_area(r) == 0:
        assert bordered_matrix(r).det() == 0
        continue
    c, multiplier = exact_coefficients(r)
    assert multiplier == 0
    for factor in (Q(0), Q(7, 3)):
        assert combine(c, [n + factor * s for n, s in zip(points, r)]) == target
    j = np.eye(2) - np.array(k, dtype=float)
    expanding_cases += int(max(abs(np.linalg.eigvals(j))) > 1)
    random_cases += 1
assert random_cases >= 20 and expanding_cases >= 10

# Independent densities do not suffice when K is singular
triangle = [sp.Matrix([0, 0]), sp.Matrix([1, 0]), sp.Matrix([0, 1])]
singular_residuals = [-sp.diag(1, 0) * n for n in triangle]
assert twice_area(triangle) != 0
assert bordered_matrix(singular_residuals).det() == 0

# Stalled start: K rotates every residual through a right angle
rotation = sp.Matrix([[0, 1], [-1, 0]])
start = sp.Matrix([1, 2])
second = start + beta * (-rotation * start)
stall_residuals = [-rotation * start, -rotation * second]
stall_c, _ = exact_coefficients(stall_residuals)
third = combine(stall_c, [start, second]) + beta * combine(stall_c, stall_residuals)
assert third == second and second != sp.zeros(2, 1)

# Eigenvector start: two residuals already locate the fixed point
chi_f, U_f, K_f = [np.array(a, dtype=float) for a in (chi, U, K)]
v_f = np.array(v, dtype=float).ravel()
fixed_f = np.array(fixed, dtype=float).ravel()
beta_f = float(beta)
k_values, k_vectors = np.linalg.eig(K_f)
for index in range(2):
    first = fixed_f + 0.1 * k_vectors[:, index]
    first_r = -K_f @ (first - fixed_f)
    next_n = first + beta_f * first_r
    next_r = -K_f @ (next_n - fixed_f)
    c, _ = float_coefficients([first_r, next_r])
    assert np.linalg.norm(c @ np.array([first, next_n]) - fixed_f) < 1e-12


def linear_response(n):
    return chi_f @ (v_f + U_f @ n)


# Damped and undamped iterations of the linear map
tolerance = 1e-9
damped_n, damped_count = damped_mixing(linear_response, beta_f, tolerance)
assert np.linalg.norm(damped_n - fixed_f) < 1e-8
plain = np.zeros(2)
plain_norms = []
for step in range(21):
    residual = linear_response(plain) - plain
    plain_norms.append(np.linalg.norm(residual))
    plain = plain + residual
growth = plain_norms[-1] / plain_norms[-2]
j_values = np.linalg.eigvals(chi_f @ U_f)
assert abs(growth - max(abs(j_values))) < 1e-6

# Neglected quadratic response
g = 5.0


def nonlinear_response(n):
    w = v_f + U_f @ n
    return chi_f @ w + g * w**2


nonlinear_fixed, _ = damped_mixing(nonlinear_response, beta_f, 1e-15)
_, nonlinear_damped_count = damped_mixing(nonlinear_response, beta_f, tolerance)
directions = np.array([[1.0, 0.0], [0.0, 1.0], [-1.0, -1.0]])
local_errors = []
for h in (1e-3, 5e-4):
    points = nonlinear_fixed + h * directions
    r = np.array([nonlinear_response(n) - n for n in points])
    c, _ = float_coefficients(r)
    local_errors.append(np.linalg.norm(c @ points - nonlinear_fixed))
error_ratio = local_errors[0] / local_errors[1]
assert abs(error_ratio - 4) < 0.05

history_n, history_r, pulay_norms = [], [], []
n = np.zeros(2)
for step in range(15):
    r = nonlinear_response(n) - n
    pulay_norms.append(np.linalg.norm(r))
    if pulay_norms[-1] < tolerance:
        break
    history_n = (history_n + [n])[-3:]
    history_r = (history_r + [r])[-3:]
    c, _ = float_coefficients(history_r)
    n = c @ (np.array(history_n) + beta_f * np.array(history_r))
assert pulay_norms[-1] < tolerance
assert np.linalg.norm(n - nonlinear_fixed) < 1e-8
assert len(pulay_norms) < nonlinear_damped_count

print("chi (electrons/hartree):", chi_f.tolist())
print("U (hartree/electron):", U_f.tolist())
print("v (hartree):", v_f.tolist())
print("J (dimensionless):", np.array(J, dtype=float).tolist())
print("K (dimensionless):", K_f.tolist())
print("b = chi v (electrons):", pair(chi * v))
print("mixing factor beta:", beta_f)
print("eigenvalues of J:", pair(np.sort(j_values), 6))
print("eigenvalues of K:", pair(np.sort(k_values), 6))
for i in range(3):
    print(f"n_{i + 1} (electrons):", pair(densities[i]))
    print(f"R_{i + 1} (electrons):", pair(residuals[i]))
print("two-point coefficients:", pair(coefficient_sets[1]))
print(f"two-point lambda (electrons^2): {float(multipliers[1]):.6e}")
print(f"two-point residual norm (electrons): {float(multipliers[1])**0.5:.6e}")
print("three-point coefficients:", pair(c3))
print("three-point lambda (electrons^2):", multipliers[2])
print(f"D, twice signed area (electrons^2): {float(area2):.6e}")
print("Gram determinant (electrons^6):", border[:3, :3].det())
print(f"bordered determinant (electrons^4): {float(border.det()):.6e}")
print("Pulay n_4, exact (electrons):", list(densities[3]))
print("Pulay n_4, decimal (electrons):", pair(densities[3]))
print("direct fixed point (electrons):", pair(fixed))
print("exact random maps tested:", random_cases)
print("of these, expanding maps:", expanding_cases)
print(f"iteration tolerance (electrons): {tolerance:.1e}")
print("linear damped map evaluations:", damped_count)
print(f"undamped residual after 20 updates (electrons): {plain_norms[-1]:.4e}")
print(f"undamped growth per update: {growth:.6f}")
print("quadratic coefficient g (electrons/hartree^2):", g)
print("nonlinear fixed point (electrons):", pair(nonlinear_fixed))
shift = np.linalg.norm(nonlinear_fixed - fixed_f)
print(f"nonlinear shift norm (electrons): {shift:.6e}")
print(f"shift / linear fixed-point norm: {shift / np.linalg.norm(fixed_f):.5f}")
print(f"local error, h=0.001 electron (electrons): {local_errors[0]:.4e}")
print(f"local error, h=0.0005 electron (electrons): {local_errors[1]:.4e}")
print(f"error ratio on halving h: {error_ratio:.5f}")
print("nonlinear Pulay map evaluations:", len(pulay_norms))
print("nonlinear damped map evaluations:", nonlinear_damped_count)
for i, norm in enumerate(pulay_norms, 1):
    print(f"nonlinear Pulay residual {i} (electrons): {norm:.4e}")
print("success")
```

It prints:

```
chi (electrons/hartree): [[-4.0, 1.0], [1.0, -2.0]]
U (hartree/electron): [[0.8, 0.3], [0.3, 0.5]]
v (hartree): [-0.04, -0.04]
J (dimensionless): [[-2.9, -0.7], [0.2, -0.7]]
K (dimensionless): [[3.9, 0.7], [-0.2, 1.7]]
b = chi v (electrons): (0.12000000, 0.04000000)
mixing factor beta: 0.3
eigenvalues of J: (-2.834408, -0.765592)
eigenvalues of K: (1.765592, 3.834408)
n_1 (electrons): (0.00000000, 0.00000000)
R_1 (electrons): (0.12000000, 0.04000000)
n_2 (electrons): (0.03600000, 0.01200000)
R_2 (electrons): (-0.02880000, 0.02680000)
n_3 (electrons): (0.02888224, 0.01862348)
R_3 (electrons): (-0.00567715, 0.01411654)
two-point coefficients: (0.17618464, 0.82381536)
two-point lambda (electrons^2): 8.549784e-04
two-point residual norm (electrons): 2.924001e-02
three-point coefficients: (-0.11603479, -0.87619273, 1.99222752)
three-point lambda (electrons^2): 0
D, twice signed area (electrons^2): 2.192521e-03
Gram determinant (electrons^6): 0
bordered determinant (electrons^4): -4.807147e-06
Pulay n_4, exact (electrons): [88/3385, 18/677]
Pulay n_4, decimal (electrons): (0.02599705, 0.02658789)
direct fixed point (electrons): (0.02599705, 0.02658789)
exact random maps tested: 52
of these, expanding maps: 52
iteration tolerance (electrons): 1.0e-09
linear damped map evaluations: 25
undamped residual after 20 updates (electrons): 1.5450e+08
undamped growth per update: 2.834408
quadratic coefficient g (electrons/hartree^2): 5.0
nonlinear fixed point (electrons): (0.02597216, 0.02758257)
nonlinear shift norm (electrons): 9.949964e-04
shift / linear fixed-point norm: 0.02676
local error, h=0.001 electron (electrons): 1.1517e-06
local error, h=0.0005 electron (electrons): 2.8805e-07
error ratio on halving h: 3.99850
nonlinear Pulay map evaluations: 7
nonlinear damped map evaluations: 24
nonlinear Pulay residual 1 (electrons): 1.3670e-01
nonlinear Pulay residual 2 (electrons): 4.7179e-02
nonlinear Pulay residual 3 (electrons): 1.4998e-02
nonlinear Pulay residual 4 (electrons): 7.1719e-04
nonlinear Pulay residual 5 (electrons): 5.9842e-06
nonlinear Pulay residual 6 (electrons): 7.9374e-09
nonlinear Pulay residual 7 (electrons): 2.5708e-12
success
```
